# The ⁴T₂–²E crossing of octahedral d³ ions: a numerical check

```python
# Octahedral d3 (Cr3+ model). Under test:
#  (1) 4T2 - 4A2 = 10Dq; the lowest 2E (4x4 matrix) crosses 4T2 at x = Dq/B solving
#      (alpha - 10x)(beta + 20x) = gamma^2, c = C/B.
#  (2) spin-orbit (constant zso): 4T2 splits as +zso/4, -zso/6, -5zso/12; 2E couples with
#      V = (2/sqrt3) zso |c1 + c2/sqrt2 - c3/(2 sqrt2)|, shared 0.9 : 0.1 over J = 5/2, 3/2.
#  (3) tauT/tau = thermal mean of the 4T2 weight w; one mode (hw, Huang-Rhys S),
#      Delta = E(4T2)-E(2E) vertical, Delta0 = Delta - S hw, f = zero-phonon share.
# Reference side: quadrature integrals, 120-determinant CI, direct diagonalization. Energies in cm^-1.
import numpy as np
from itertools import combinations
from math import factorial
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import eval_legendre
r2, r3 = np.sqrt(2.0), np.sqrt(3.0)
kB = sc.k / (sc.h * sc.c * 100); eV = sc.h * sc.c * 100 / sc.e
B, c, zso, hw, S, tauT = 700.0, 4.5, 200.0, 400.0, 4.0, 50.0

# orbitals xi=yz, eta=zx, zeta=xy, theta, eps as quadratic forms on a sphere grid
ct, wt = np.polynomial.legendre.leggauss(8); ph = np.arange(16) * np.pi / 8
st = np.sqrt(1 - ct**2)
R = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, 16)])
W = np.repeat(wt, 16) / 32
M = np.zeros((5, 3, 3)); h = np.sqrt(15) / 2
M[0, 1, 2] = M[0, 2, 1] = M[1, 0, 2] = M[1, 2, 0] = M[2, 0, 1] = M[2, 1, 0] = h
M[3] = np.sqrt(5) / 2 * np.diag([-1., -1, 2]); M[4] = h * np.diag([1., -1, 0])
d = np.einsum('ig,aij,jg->ag', R, M, R)
assert np.allclose((d * W) @ d.T, np.eye(5))
vo = (d * W * ((R**4).sum(0) - 0.6)) @ d.T
assert np.allclose(vo / vo[3, 3] * 6, np.diag([-4, -4, -4, 6, 6]))
grad = 2 * np.einsum('aij,jg->aig', M, R)
l = [np.array([(d * W) @ (-1j * np.cross(R.T, grad[b].T)[:, k]) for b in range(5)]).T for k in range(3)]
assert np.allclose(l[0] @ l[1] - l[1] @ l[0], 1j * l[2]) and np.allclose(sum(a @ a for a in l), 6 * np.eye(5))
rho = np.einsum('ag,bg,g->abg', d, d, W); cg = np.clip(R.T @ R, -1, 1)
Vk = {k: np.einsum('abg,gh,cdh->abcd', rho, eval_legendre(k, cg), rho, optimize=True) for k in (0, 2, 4)}
gB = 49 * Vk[2]; gC = 1.4 * Vk[0] + 7 * Vk[2] + 12.6 * Vk[4]
for idx, bc in {(2,2,2,2):(4,3), (0,0,1,1):(-2,1), (0,1,0,1):(3,1), (2,2,3,3):(-4,1), (2,2,4,4):(4,1),
                (2,3,2,3):(4,1), (2,4,2,4):(0,1), (0,1,2,3):(-2*r3,0), (4,4,4,4):(4,3),
                (3,3,4,4):(-4,1), (3,4,3,4):(4,1)}.items():
    assert np.allclose([gB[idx], gC[idx]], bc, atol=1e-10)

# 120-determinant space, spin-orbital index 2*orbital + spin
dets = list(combinations(range(10), 3)); ind = {t: i for i, t in enumerate(dets)}
E = np.zeros((10, 10, 120, 120))
for t in dets:
    for i, q in enumerate(t):
        rest = t[:i] + t[i+1:]
        for p in range(10):
            if p not in rest:
                new = tuple(sorted(rest + (p,)))
                E[p, q, ind[new], ind[t]] = (-1)**(i + new.index(p))
Es = E[0::2, 0::2] + E[1::2, 1::2]
def two_body(g):
    X = np.tensordot(g, Es, 2)
    return 0.5 * sum(Es[p, q] @ X[p, q] for p in range(5) for q in range(5)) \
        - 0.5 * np.tensordot(np.einsum('pqqs->ps', g), Es, 2)
HB, HC = two_body(gB), two_body(gC)
HD = np.tensordot(np.diag([-4., -4, -4, 6, 6]), Es, 2)
s = [np.array([[0, .5], [.5, 0]]), np.array([[0, -.5j], [.5j, 0]]), np.diag([.5, -.5])]
L = [np.tensordot(a, Es, 2) for a in l]
Sp = [np.tensordot(np.kron(np.eye(5), a), E, 2) for a in s]
HSO = sum(np.tensordot(np.kron(l[k], s[k]), E, 2) for k in range(3))
s2, U = np.linalg.eigh(sum(a @ a for a in Sp).real)
Ud, Uq = U[:, abs(s2 - .75) < 1e-8], U[:, abs(s2 - 3.75) < 1e-8]
H0 = lambda x, cc=c: x * HD + HB + cc * HC           # units of B
eq = np.linalg.eigvalsh(Uq.T @ H0(0) @ Uq); assert abs(eq[-1] - eq[0] - 15) < 1e-9   # 4P - 4F

o = np.eye(5); xi, eta, ze, th, ep = o
up = lambda v: np.kron(v, [1, 0]); dn = lambda v: np.kron(v, [0, 1])
def det(*v):
    A = np.array(v); return np.array([np.linalg.det(A[:, list(t)]) for t in dets])
P = lambda k, e: det(up(k), dn(k), up(e))
Phi = np.array([(det(up(xi), dn(eta), up(ze)) - det(dn(xi), up(eta), up(ze))) / r2,
    (P(xi, th) + P(eta, th) + P(ze, th)) / r3,
    ((P(xi, ep) - P(eta, ep)) / r2 - (2*P(ze, th) - P(xi, th) - P(eta, th)) / np.sqrt(6)) / r2,
    P(ep, th)]).T
Sm = (Sp[0] - 1j * Sp[1]).real
def ladder(v):
    out = [v]
    for _ in range(3):
        v = Sm @ v; v = v / np.linalg.norm(v); out.append(v)
    return out
ex, ey = -r3/2*th - ep/2, r3/2*th - ep/2
A2 = np.array(ladder(det(up(xi), up(eta), up(ze)))).T
Tx = det(up(ex), up(eta), up(ze))
T2 = np.array(ladder(Tx) + ladder(det(up(xi), up(ey), up(ze))) + ladder(det(up(xi), up(eta), up(ep)))).T
PT = T2 @ T2.T
def H4(x, cc=c):
    return np.array([[-12*x-6+3*cc, -6*r2, -3*r2, 0], [-6*r2, -2*x+8+6*cc, 10, r3*(2+cc)],
                     [-3*r2, 10, -2*x-1+3*cc, 2*r3], [0, r3*(2+cc), 2*r3, 18*x-8+4*cc]])
for x, cc in [(0.7, 3.3), (2.1, 4.5)]:
    assert np.allclose(H0(x, cc) @ Phi, Phi @ H4(x, cc), atol=1e-9)
    assert np.allclose(H0(x, cc) @ A2, (-12*x - 15) * A2, atol=1e-9)
    assert np.allclose(H0(x, cc) @ T2, (-2*x - 15) * T2, atol=1e-9)
assert np.allclose(np.linalg.eigvalsh(H4(0))[:2], [-11 + 3*c, -6 + 3*c])
assert np.allclose(sum(a @ A2 @ A2.T @ a for a in L), 4 * PT, atol=1e-9)
assert np.allclose(Tx @ HSO @ Phi, 1j * np.array([1/r2, .5, -.25, 0]))
assert np.allclose(np.linalg.eigvalsh(T2.T @ HSO @ T2), [-5/12]*2 + [-1/6]*4 + [.25]*6)

def crossing(cc):
    Ni = np.linalg.inv([[23+6*cc, 10], [10, 14+3*cc]])
    u, v = np.array([-6*r2, -3*r2]), np.array([r3*(2+cc), 2*r3])
    a, b, g = 9+3*cc - u@Ni@u, 7+4*cc - v@Ni@v, u@Ni@v
    p = 20*a - 10*b
    return (p + np.sqrt(p*p + 800*(a*b - g*g))) / 400, a, b, g, u@Ni@u, v@Ni@v
def gap_ci(x, cc):
    return np.linalg.eigvalsh(Uq.T @ H0(x, cc) @ Uq)[4] - np.linalg.eigvalsh(Ud.T @ H0(x, cc) @ Ud)[0]
xs = {cc: crossing(cc)[0] for cc in (4.0, 4.5, 5.0)}
for cc in xs: assert abs(brentq(gap_ci, 1.2, 3.5, args=(cc,), xtol=1e-12) - xs[cc]) < 1e-8
xc = xs[c]
def twoE(x):
    e, v = np.linalg.eigh(H4(x)); v = v[:, 0] * np.sign(v[0, 0])
    return B * (-2*x - 15 - e[0]), 2/r3 * abs(v[0] + v[1]/r2 - v[2]/(2*r2)), v
cv = twoE(xc)[2]; ne = cv[1]**2 + cv[2]**2 + 3*cv[3]**2
assert abs((gap_ci(xc+1e-4, c) - gap_ci(xc-1e-4, c)) / 2e-4 - 10*(1 - ne)) < 1e-5
def doublets(x):
    e, v = np.linalg.eigh(Ud.T @ H0(x) @ Ud)
    assert np.ptp(e[:4]) < 1e-8 and np.ptp(e[4:10]) < 1e-8 and e[4]-e[3] > .1 and e[10]-e[9] > .1
    return e, Ud @ v[:, :10]
for x in (1.9, xc, 2.7):
    A = T2.T @ HSO @ doublets(x)[1][:, :4]
    assert np.allclose(A.conj().T @ A, twoE(x)[1]**2 * np.eye(4), atol=1e-9)

def osc(N, SS):
    a = np.diag(np.sqrt(np.arange(1., N)), 1); b = a + np.sqrt(SS) * np.eye(N)
    return hw * a.T @ a, hw * (b.T @ b - SS * np.eye(N))
def model(x, z, SS, N):      # energies, degeneracies, weights, and w, f of lowest fourfold level
    D, v, _ = twoE(x); V = v * z; h0, h1 = osc(N, SS); I = np.eye(N); Z = 0 * I
    e, u = np.linalg.eigh(np.block([[h0, V*.9**.5*I, V*.1**.5*I], [V*.9**.5*I, h1+(D+z/4)*I, Z],
                                    [V*.1**.5*I, Z, h1+(D-z/6)*I]]))
    w = (u[N:]**2).sum(0); e1 = np.linalg.eigvalsh(h1) + D
    return (np.r_[e, e1+z/4, e1-5*z/12], np.r_[[4]*(3*N), [2]*(2*N)], np.r_[w, np.ones(2*N)],
            w[0], (u[N, 0]**2 + u[2*N, 0]**2) / w[0])
def tau(e, g, w, T):
    p = g * np.exp(-(e - e.min()) / (kB*T)); return tauT * p.sum() / (p @ w)
def projected(x, z, SS, N, nd):   # nd lowest doublets + 4T2, times oscillator
    e, v = doublets(x); Q = np.c_[v[:, :nd], T2]; h0, h1 = osc(N, SS)
    He = Q.T @ (B*H0(x) + z*HSO) @ Q - B*e[0]*np.eye(nd+12); pt = np.diag([0.]*nd + [1.]*12)
    ee, u = np.linalg.eigh(np.kron(He, np.eye(N)) + np.kron(np.eye(nd+12)-pt, h0) + np.kron(pt, h1))
    return ee, np.ones(len(ee)), (abs(u[nd*N:])**2).sum(0)
def full(x, z):
    e, u = np.linalg.eigh(B*H0(x) + z*HSO)
    return e, u, np.einsum('ji,jk,ki->i', u.conj(), PT, u).real
def pert(x, z, SS):
    D, v, _ = twoE(x); n = np.arange(40); F = np.array([np.exp(-SS)*SS**k/float(factorial(k)) for k in range(40)])
    w = zp = 0
    for p, ej in ((.9, z/4), (.1, -z/6)):
        Dn = D - SS*hw + ej + n*hw; w += p*(F/Dn**2).sum(); zp += p*(F/Dn).sum()**2
    return (v*z)**2 * w, zp / w
for x, SS, N in [(xc, 0, 1), (2.2, 0, 1), (2.3, S, 12)]:
    m = model(x, zso, SS, N); pr = projected(x, zso, SS, N, 4)
    assert np.allclose(np.sort(np.repeat(m[0], m[1])), pr[0], atol=1e-6)
    assert abs(tau(*m[:3], 300) / tau(*pr, 300) - 1) < 1e-8
err = []
for z in (10., 20.):         # omitted terms enter at second order in zso
    m = model(xc, z, 0, 1)
    err.append(abs(full(xc, z)[0][4:20] - B*(-2*xc-15) - np.sort(np.repeat(m[0], m[1]))).max())
assert 3.5 < err[1]/err[0] < 4.5 and err[0] < 1.0
e, g, w = projected(2.2, zso, 0, 1, 4)      # master equation with detailed balance
K = 1e5/tauT * np.minimum(1, np.exp(-(e[:, None] - e[None, :]) / (kB*300))); np.fill_diagonal(K, 0)
slow = -np.linalg.eigvals(K - np.diag(K.sum(0)) - np.diag(w/tauT)).real.max()
assert abs(slow * tau(e, g, w, 300) - 1) < 1e-4
for SS in (0., S):
    assert np.allclose(model(2.5, 10., SS, 50)[3:], pert(2.5, 10., SS), rtol=1e-3)
assert abs(model(1.9, 10., S, 50)[4] / np.exp(-S) - 1) < 1e-2 and model(4.0, zso, S, 50)[4] > 0.99
x0 = brentq(lambda x: twoE(x)[0] - S*hw, 2, 3)
assert abs(B*gap_ci(x0, c) - S*hw) < 1e-5
assert abs(tau(*model(x0, zso, S, 30)[:3], 300) / tau(*model(x0, zso, S, 50)[:3], 300) - 1) < 1e-4
xh = brentq(lambda x: model(x, zso, S, 40)[4] - .5, 2.0, 2.7, xtol=1e-8)
assert xh > x0 > xc

print(f"B={B:.0f} C={c*B:.0f} zso={zso:.0f} hw={hw:.0f} cm-1, S={S:.0f}, tauT={tauT:.0f} us")
print(f"kT(77K)={kB*77:.1f} kT(300K)={kB*300:.1f} cm-1, S*hw={S*hw:.0f} cm-1, exp(-S)={np.exp(-S):.4f}")
_, a, b, g, uu, vv = crossing(c)
print(f"uN^-1u={uu:.4f} vN^-1v={vv:.4f} gamma={g:.4f} gamma^2={g*g:.4f} (units of B)")
print(f"alpha={a:.4f} beta={b:.4f} (units of B)")
print("x* for C/B=4, 4.5, 5: " + " ".join(f"{xs[k]:.4f}" for k in xs))
print(f"10Dq at x* = {10*xc*B:.0f} cm-1 = {10*xc*B*eV:.3f} eV")
print("c1..c4 at x*: " + " ".join(f"{k:.4f}" for k in cv) + f", n_e={ne:.4f}, slope={10*(1-ne):.3f}")
print(f"V/zso: pure t2^3 {2/r3:.4f}, at x* {twoE(xc)[1]:.4f}; V={twoE(xc)[1]*zso:.1f} cm-1")
print(f"4T2 shifts J=5/2,3/2,1/2: {zso/4:.1f} {-zso/6:.1f} {-5*zso/12:.1f} cm-1")
m = model(xc, zso, 0, 1)
print("3x3 levels at x*, S=0 (cm-1): " + " ".join(f"{k:.1f}" for k in m[0][:3]))
print("their 4T2 weights: " + " ".join(f"{k:.3f}" for k in m[2][:3]))
print(f"model error vs 120 CI at x*: {err[0]:.3f} (zso=10), {err[1]:.3f} (zso=20) cm-1")
print(f"zero-phonon crossing x0={x0:.4f}, 10Dq={10*x0*B:.0f} cm-1 = {10*x0*B*eV:.3f} eV")
print(f"V*exp(-S/2) at x0 = {twoE(x0)[1]*zso*np.exp(-S/2):.1f} cm-1")
print(f"f=1/2 at x={xh:.4f}, Delta0={twoE(xh)[0]-S*hw:.0f} cm-1")
for x in (1.9, xc, x0, 2.5, 2.7):
    D, v, _ = twoE(x); ed = doublets(x)[0]
    m0, m = model(x, zso, 0, 1), model(x, zso, S, 30)
    ef, uf, wf = full(x, zso); p22 = projected(x, zso, S, 30, 10)
    tf = tau(ef[4:], np.ones(116), wf[4:], 300)
    # bound on the effect of the omitted terms (mainly 2T1)
    assert .6 < tf / tau(*m0[:3], 300) < 1.4 and .6 < tau(*p22, 300) / tau(*m[:3], 300) < 1.4
    print(f"x={x:.3f}: E(2E)={10*x*B-D:.0f} Delta={D:.0f} Delta0={D-S*hw:.0f} V={v*zso:.1f} 2T1-2E={B*(ed[4]-ed[0]):.0f} cm-1")
    print(f"  S=0: w={m0[3]:.4f} tau77={tau(*m0[:3],77):.1f} tau300={tau(*m0[:3],300):.1f} CI120 tau300={tf:.1f} us")
    print(f"  S=4: w={m[3]:.4f} f={m[4]:.3f} tau77={tau(*m[:3],77):.1f} tau300={tau(*m[:3],300):.1f} us")
    print(f"  S=4 with 2T1: tau77={tau(*p22,77):.1f} tau300={tau(*p22,300):.1f} us")
for x in (2.5, 2.7):
    wp, fp = pert(x, zso, S)
    print(f"x={x}: perturbative S=4 w={wp:.5f} f={fp:.3f} tauT/w={tauT/wp:.0f} us")
    ef, uf, wf = full(x, zso)
    m1 = sum((abs(uf[:, :4].conj().T @ (L[k] + 2*Sp[k]) @ uf[:, 4:8])**2).sum() for k in range(3)) / 16
    print(f"x={x}: CI120 w={wf[4:8].mean():.5f}, (L+2S) strength/4 to mixed 4A2={m1:.5f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
B=700 C=3150 zso=200 hw=400 cm-1, S=4, tauT=50 us
kT(77K)=53.5 kT(300K)=208.5 cm-1, S*hw=1600 cm-1, exp(-S)=0.0183
uN^-1u=1.6941 vN^-1v=2.5926 gamma=-2.0316 gamma^2=4.1275 (units of B)
alpha=20.8059 beta=22.4074 (units of B)
x* for C/B=4, 4.5, 5: 1.9151 2.0741 2.2323
10Dq at x* = 14519 cm-1 = 1.800 eV
c1..c4 at x*: 0.9826 0.1539 0.0996 -0.0312, n_e=0.0365, slope=9.635
V/zso: pure t2^3 1.1547, at x* 1.2196; V=243.9 cm-1
4T2 shifts J=5/2,3/2,1/2: 50.0 -33.3 -83.3 cm-1
3x3 levels at x*, S=0 (cm-1): -225.4 -24.7 266.8
their 4T2 weights: 0.464 0.989 0.547
model error vs 120 CI at x*: 0.089 (zso=10), 0.355 (zso=20) cm-1
zero-phonon crossing x0=2.3109, 10Dq=16176 cm-1 = 2.006 eV
V*exp(-S/2) at x0 = 33.0 cm-1
f=1/2 at x=2.3339, Delta0=156 cm-1
x=1.900: E(2E)=14472 Delta=-1172 Delta0=-2772 V=244.0 2T1-2E=645 cm-1
  S=0: w=0.9867 tau77=50.5 tau300=50.7 CI120 tau300=50.8 us
  S=4: w=0.9995 f=0.018 tau77=50.0 tau300=50.1 us
  S=4 with 2T1: tau77=50.0 tau300=50.1 us
x=2.074: E(2E)=14519 Delta=-0 Delta0=-1600 V=243.9 2T1-2E=639 cm-1
  S=0: w=0.4645 tau77=101.0 tau300=72.8 CI120 tau300=73.8 us
  S=4: w=0.9989 f=0.019 tau77=50.1 tau300=50.1 us
  S=4 with 2T1: tau77=50.1 tau300=50.1 us
x=2.311: E(2E)=14576 Delta=1600 Delta0=-0 V=243.7 2T1-2E=628 cm-1
  S=0: w=0.0207 tau77=2415.5 tau300=2290.0 CI120 tau300=2416.9 us
  S=4: w=0.4073 f=0.115 tau77=72.3 tau300=68.7 us
  S=4 with 2T1: tau77=72.3 tau300=69.9 us
x=2.500: E(2E)=14618 Delta=2882 Delta0=1282 V=243.6 2T1-2E=618 cm-1
  S=0: w=0.0068 tau77=7351.7 tau300=7348.8 CI120 tau300=7912.1 us
  S=4: w=0.0087 f=0.913 tau77=5724.5 tau300=3042.2 us
  S=4 with 2T1: tau77=5922.7 tau300=3232.8 us
x=2.700: E(2E)=14659 Delta=4241 Delta0=2641 V=243.4 2T1-2E=608 cm-1
  S=0: w=0.0032 tau77=15630.2 tau300=15630.1 CI120 tau300=16957.6 us
  S=4: w=0.0036 f=0.964 tau77=14044.7 tau300=13328.0 us
  S=4 with 2T1: tau77=14545.4 tau300=14441.0 us
x=2.5: perturbative S=4 w=0.00882 f=0.920 tauT/w=5670 us
x=2.5: CI120 w=0.00659, (L+2S) strength/4 to mixed 4A2=0.00791
x=2.7: perturbative S=4 w=0.00358 f=0.966 tauT/w=13961 us
x=2.7: CI120 w=0.00310, (L+2S) strength/4 to mixed 4A2=0.00401
ALL CHECKS PASSED
```
